**Contrast loss from Gaussian stage vibration**

The program tests the result that vibration of rms \(s\) across the lines multiplies the contrast of a sinusoidal image of period \(p\) by \(M=\exp(-2\pi^2s^2/p^2)\). It builds the image from an ideal mask and the diffraction orders that pass the pupil, averages it over the displacement by quadrature, and asserts that the contrast ratio agrees with \(M\) for five values of \(s\). For \(s=2\) nm and \(p=26\) nm the output gives \(M=0.88976\), and the contrast falls from 0.9060 to 0.8062. Further assertions cover the differential equation behind the Gaussian factor, the allowed vibration, the log-slope and the Bessel-function factor for a single frequency. Simulated exposures of 5 ms give a mean contrast factor of 0.8981 and an rms line shift of 0.559 nm, close to the formula values 0.8978 and 0.554 nm. The program also sizes vector fields, defocus, linear resist blur and photon noise, and asserts that the resist blur leaves the vibration factor unchanged.

## Numerical check

```python
# Result under test: Gaussian vibration of rms s (one axis, across the lines)
# multiplies the contrast of a sinusoidal image of period p by
#     M = exp(-2 pi^2 s^2 / p^2).
# Contrast = (max - min)/(max + min) of the accumulated dose.
# k = 2 pi / p; lengths in nm, times in ms unless a name says otherwise.
import numpy as np
from scipy.constants import h, c, e
from scipy.special import j0

rng = np.random.default_rng(12345)
pitch, rms = 26.0, 2.0
wavelength, aperture = 13.5, 0.33
k = 2 * np.pi / pitch


def factor(s, p=pitch):
    """Derived contrast factor."""
    return np.exp(-2 * np.pi**2 * s**2 / p**2)


# ---- Aerial image from an ideal 1:1 mask, a pupil and two point poles ----
cells = 20000
mask_x = ((np.arange(cells) + 0.5) / cells - 0.5) * pitch
mask = (np.abs(mask_x) < pitch / 4).astype(float)
orders = range(-3, 4)
amplitude = {m: np.mean(mask * np.exp(-1j * m * k * mask_x)) for m in orders}
pole_sine = wavelength / (2 * pitch)
passed = {sign: [m for m in orders
                 if abs(sign * pole_sine + m * wavelength / pitch) <= aperture]
          for sign in (1, -1)}


def image(x):
    """Incoherent mean of the images made by the two poles."""
    total = 0.0
    for sign in (1, -1):
        field = sum(amplitude[m] * np.exp(1j * m * k * x)
                    for m in passed[sign])
        total = total + 0.5 * np.abs(field)**2
    return total


def gaussian_average(func, x, s):
    """Average of func(x + u) over a Gaussian displacement u, by quadrature."""
    u = np.linspace(-8 * s, 8 * s, 201)
    weight = np.exp(-u**2 / (2 * s**2)) / (s * np.sqrt(2 * np.pi))
    return func(np.asarray(x)[..., None] + u) @ weight * (u[1] - u[0])


def contrast(values):
    return (values.max() - values.min()) / (values.max() + values.min())


grid = np.linspace(0, pitch, 81)
still = image(grid)
c0 = contrast(still)
assert len(passed[1]) == 2 and len(passed[-1]) == 2
assert abs(c0 - 4 * np.pi / (np.pi**2 + 4)) < 1e-6
sinusoid = still[:-1].mean() * (1 + c0 * np.cos(k * grid))
assert np.allclose(still, sinusoid, atol=1e-9)

# ---- Main result: dose from the definition against the derived factor ----
table = {}
for s in (1.0, 2.0, 3.0, 4.0, 8.0):
    dose = gaussian_average(image, grid, s)
    table[s] = contrast(dose) / c0
    assert abs(table[s] - factor(s)) < 1e-9
    assert abs(dose[:-1].mean() - still[:-1].mean()) < 1e-10
ratio = table[rms]
c_vib = ratio * c0
assert round(ratio, 2) == 0.89


# ---- Differential equation for the mean cosine F(k) ----
def mean_cosine(q):
    return gaussian_average(lambda u: np.cos(q * u), np.array(0.0), rms)


step = 1e-4
slope_f = (mean_cosine(k + step) - mean_cosine(k - step)) / (2 * step)
assert abs(slope_f + k * rms**2 * mean_cosine(k)) < 1e-6

# ---- Small-vibration loss and allowed vibration ----
small_loss = 2 * np.pi**2 * rms**2 / pitch**2
assert 0 < small_loss - (1 - ratio) < small_loss**2 / 2
target = 0.95
s_allowed = pitch / (2 * np.pi) * np.sqrt(-2 * np.log(target))
reached = contrast(gaussian_average(image, grid, s_allowed)) / c0
assert abs(reached - target) < 1e-9


# ---- Normalized log-slope at the edge of a half-pitch line ----
def log_slope(func):
    d = 1e-3
    left, mid, right = func(pitch / 4 + np.array([-d, 0.0, d]))
    return pitch / 2 * abs(right - left) / (2 * d) / mid


nils_still = log_slope(image)
nils_vib = log_slope(lambda x: gaussian_average(image, x, rms))
assert abs(nils_still - np.pi * c0) < 1e-5
assert abs(nils_vib - np.pi * c_vib) < 1e-5

# ---- Finite exposure: correlated Gaussian motion, pulse by pulse ----
slit_mm, speed_mm_s, pulse_khz, corr_time = 1.5, 300.0, 50.0, 0.2
exposure = 1000 * slit_mm / speed_mm_s
pulses = int(round(exposure * pulse_khz))
runs = 8000
memory = np.exp(-1 / (pulse_khz * corr_time))
position = rng.normal(0, rms, runs)
phasor = np.zeros(runs, complex)
for _ in range(pulses):
    phasor += np.exp(1j * k * position) / pulses
    position = (memory * position
                + rng.normal(0, rms * np.sqrt(1 - memory**2), runs))
t = corr_time / exposure
shift_share = 2 * t * (1 - t * (1 - np.exp(-1 / t)))
shift_rms = rms * np.sqrt(shift_share)
one_exposure = np.exp(-k**2 * rms**2 * (1 - shift_share) / 2)
sim_one = np.abs(phasor).mean()
sim_scatter = np.abs(phasor).std()
sim_shift = np.std(np.angle(phasor)) / k
sim_all = abs(phasor.mean())
# Tolerances: sampling error of 8000 runs plus small higher-order terms.
assert abs(sim_all - ratio) < 0.002
assert abs(sim_one - one_exposure) < 0.003
assert abs(sim_shift / shift_rms - 1) < 0.05

# ---- Single-frequency vibration with the same rms ----
phase = 2 * np.pi * np.arange(400) / 400
motion = np.sqrt(2) * rms * np.sin(phase)
dose_tone = image(grid[:, None] + motion).mean(axis=1)
ratio_tone = contrast(dose_tone) / c0
assert abs(ratio_tone - j0(np.sqrt(2) * k * rms)) < 1e-9

# ---- Vector fields: unpolarized light, two plane waves at +-theta ----
cos_t = np.sqrt(1 - pole_sine**2)
a0, a1 = amplitude[0].real, amplitude[-1].real
vector_dose = np.zeros_like(grid)
for dir0, dir1 in (((0, 1, 0), (0, 1, 0)),
                   ((cos_t, 0, -pole_sine), (cos_t, 0, pole_sine))):
    for q0, q1 in zip(dir0, dir1):
        field = a0 * q0 + a1 * q1 * np.exp(-1j * k * grid)
        vector_dose += 0.5 * np.abs(field)**2
vector_factor = contrast(vector_dose) / c0
assert abs(vector_factor - (1 - pole_sine**2)) < 1e-9

# ---- Defocus with poles of finite width (strip poles, scalar light) ----
defocus, half_width = 30.0, 0.04
offset = (np.arange(2000) + 0.5) / 1000 - 1
offset = offset * half_width
assert pole_sine + half_width < aperture
path = (np.sqrt(1 - (pole_sine + offset)**2)
        - np.sqrt(1 - (-pole_sine + offset)**2))
focus_factor = np.mean(np.cos(2 * np.pi * defocus / wavelength * path))
edge_phase = 2 * np.pi * defocus / pitch * half_width
# The comparison formula is paraxial, hence the tolerance.
assert abs(focus_factor - np.sin(edge_phase) / edge_phase) < 0.003

# ---- Linear Gaussian resist blur applied after the vibration ----
resist_rms = 4.0
resist_only = contrast(gaussian_average(image, grid, resist_rms))
both = contrast(gaussian_average(
    lambda y: gaussian_average(image, y, rms), grid, resist_rms))
assert abs(both / resist_only - ratio) < 1e-9
assert abs(both / c0 - factor(np.hypot(rms, resist_rms))) < 1e-9

# ---- Photon noise in one pitch-by-pitch cell ----
dose_mj_cm2, absorbed = 30.0, 0.2
photon_joule = h * c / (wavelength * 1e-9)
photons_nm2 = dose_mj_cm2 * 1e-3 / 1e14 / photon_joule
n_abs = photons_nm2 * absorbed * pitch**2
noise = np.sqrt((2 - c_vib**2) / n_abs)
bins = 52
cosine = np.cos(2 * np.pi * (np.arange(bins) + 0.5) / bins)
counts = rng.poisson(n_abs / bins * (1 + c_vib * cosine), (20000, bins))
estimate = 2 * (counts @ cosine) / counts.sum(axis=1)
assert abs(estimate.std() / noise - 1) < 0.03

# ---- Printed numbers ----
print(f"pitch p = {pitch:.0f} nm, vibration rms s = {rms:.0f} nm")
print(f"wavelength = {wavelength} nm, numerical aperture = {aperture}")
print(f"pole sine = {pole_sine:.4f}, next order sine = {3*pole_sine:.4f}")
print(f"orders passed: pole + {passed[1]}, pole - {passed[-1]}")
print(f"wave number k = {k:.5f} 1/nm, k*s = {k*rms:.4f}")
print(f"exponent 2 pi^2 s^2/p^2 = {small_loss:.5f}")
print(f"contrast factor, formula = {factor(rms):.5f}")
print(f"contrast factor, quadrature = {ratio:.5f}")
print(f"contrast loss = {100*(1-ratio):.2f} %")
print(f"small-vibration estimate of loss = {100*small_loss:.2f} %")
print(f"contrast without vibration = {c0:.4f}")
print(f"contrast with vibration = {c_vib:.4f}")
print(f"log-slope NILS without vibration = {nils_still:.3f}")
print(f"log-slope NILS with vibration = {nils_vib:.3f}")
print(f"rms allowed for factor {target} = {s_allowed:.3f} nm")
for s, value in table.items():
    print(f"table: s = {s:.0f} nm, quadrature factor = {value:.4f}")
print(f"slit = {slit_mm} mm, scan speed = {speed_mm_s:.0f} mm/s")
print(f"exposure time = {exposure:.1f} ms, pulses = {pulses}")
print(f"pulse rate = {pulse_khz:.0f} kHz")
print(f"vibration correlation time = {corr_time} ms")
print(f"share of variance that is line shift = {shift_share:.4f}")
print(f"line shift rms: formula {shift_rms:.3f} nm")
print(f"line shift rms: simulation {sim_shift:.3f} nm")
print(f"one-exposure factor: formula {one_exposure:.4f}")
print(f"one-exposure factor: simulated mean {sim_one:.4f}")
print(f"one-exposure factor: simulated scatter {sim_scatter:.4f}")
print(f"factor over all simulated exposures = {sim_all:.4f}")
print(f"single-frequency vibration, same rms: factor {ratio_tone:.5f}")
print(f"vector-field factor, unpolarized = {vector_factor:.4f}")
print(f"defocus = {defocus:.0f} nm, pole half-width = {half_width} (sine)")
print(f"defocus factor = {focus_factor:.4f}")
print(f"resist blur rms = {resist_rms:.0f} nm")
print(f"resist blur factor alone = {resist_only/c0:.4f}")
print(f"contrast after resist blur, no vibration = {resist_only:.4f}")
print(f"contrast after resist blur and vibration = {both:.4f}")
print(f"vibration factor with resist blur present = {both/resist_only:.5f}")
print(f"dose = {dose_mj_cm2:.0f} mJ/cm2, absorbed fraction = {absorbed}")
print(f"photon energy = {photon_joule/e:.1f} eV")
print(f"incident photons = {photons_nm2:.1f} per nm2")
print(f"absorbed photons in p x p cell = {n_abs:.0f}")
print(f"contrast scatter per cell: formula {noise:.4f}")
print(f"contrast scatter per cell: simulation {estimate.std():.4f}")
print("success")
```

Output:

```
pitch p = 26 nm, vibration rms s = 2 nm
wavelength = 13.5 nm, numerical aperture = 0.33
pole sine = 0.2596, next order sine = 0.7788
orders passed: pole + [-1, 0], pole - [0, 1]
wave number k = 0.24166 1/nm, k*s = 0.4833
exponent 2 pi^2 s^2/p^2 = 0.11680
contrast factor, formula = 0.88976
contrast factor, quadrature = 0.88976
contrast loss = 11.02 %
small-vibration estimate of loss = 11.68 %
contrast without vibration = 0.9060
contrast with vibration = 0.8062
log-slope NILS without vibration = 2.846
log-slope NILS with vibration = 2.533
rms allowed for factor 0.95 = 1.325 nm
table: s = 1 nm, quadrature factor = 0.9712
table: s = 2 nm, quadrature factor = 0.8898
table: s = 3 nm, quadrature factor = 0.7689
table: s = 4 nm, quadrature factor = 0.6268
table: s = 8 nm, quadrature factor = 0.1543
slit = 1.5 mm, scan speed = 300 mm/s
exposure time = 5.0 ms, pulses = 250
pulse rate = 50 kHz
vibration correlation time = 0.2 ms
share of variance that is line shift = 0.0768
line shift rms: formula 0.554 nm
line shift rms: simulation 0.559 nm
one-exposure factor: formula 0.8978
one-exposure factor: simulated mean 0.8981
one-exposure factor: simulated scatter 0.0267
factor over all simulated exposures = 0.8900
single-frequency vibration, same rms: factor 0.88657
vector-field factor, unpolarized = 0.9326
defocus = 30 nm, pole half-width = 0.04 (sine)
defocus factor = 0.9850
resist blur rms = 4 nm
resist blur factor alone = 0.6268
contrast after resist blur, no vibration = 0.5679
contrast after resist blur and vibration = 0.5053
vibration factor with resist blur present = 0.88976
dose = 30 mJ/cm2, absorbed fraction = 0.2
photon energy = 91.8 eV
incident photons = 20.4 per nm2
absorbed photons in p x p cell = 2756
contrast scatter per cell: formula 0.0221
contrast scatter per cell: simulation 0.0222
success
```
